Dear colleague,

The static density response of a crystal and its ground-state density together define a set of real frequencies at each wave vector, the Engel–Farid plasmon bands. I derive them for you in nine problems, show which averages of your loss spectra they are, and evaluate them at the zone boundary of a model wiring metal.

I use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, and convert the final numbers. The electrons occupy a periodic box of volume $\Omega$ at zero temperature. Their Hamiltonian $H$ contains the nonrelativistic kinetic energy, a local lattice-periodic potential and the Coulomb repulsion, and it is invariant under time reversal. The ground state $|0\rangle$ is nondegenerate, with a positive, lattice-periodic density $\rho(\mathbf r)$. The excited states $|s\rangle$ have excitation energies $\omega_s>0$.

Fix a wave vector $\mathbf q\ne0$ in the first Brillouin zone and write $\mathbf k_G=\mathbf q+\mathbf G$. The reciprocal lattice vectors $\mathbf G$ run over a finite set, and all matrix inverses refer to that set. Define

$$n_G=\frac1{\sqrt\Omega}\sum_j e^{-i\mathbf k_G\cdot\mathbf r_j},\qquad \rho(\mathbf G)=\frac1\Omega\int\rho(\mathbf r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r .$$

Your probe is an external potential energy $\phi(\mathbf r)e^{-i\omega t}$ with $\phi=\sum_G y_Ge^{i\mathbf k_G\cdot\mathbf r}$. The density it induces has the Fourier coefficients $\sum_{G'}\chi_{GG'}(\omega)\,y_{G'}$, which defines the response matrix $\chi$.

## Problem 1. The two ends of the frequency axis

*Write $\chi$ as a function of $\omega^2$ and find its limits at zero and at high frequency.*

**Solution.** In the upper half of the $\omega$ plane the Kubo formula reads

$$\chi_{GG'}=\sum_s\left[\frac{\langle0|n_G|s\rangle\langle s|n_{G'}^\dagger|0\rangle}{\omega-\omega_s}-\frac{\langle0|n_{G'}^\dagger|s\rangle\langle s|n_G|0\rangle}{\omega+\omega_s}\right].$$

Time reversal turns $n_G$ into $n_G^\dagger$. It preserves the ground state, up to a phase, and the projector $\Pi$ on any energy level. Being antiunitary, it gives $\langle0|n_{G'}^\dagger\Pi n_G|0\rangle=\langle0|n_G\Pi n_{G'}^\dagger|0\rangle$, so the two numerators agree when summed over a level. With column vectors $a_s$ whose components are $\langle0|n_G|s\rangle$,

$$\chi(\omega)=\sum_s\frac{2\omega_s\,a_sa_s^\dagger}{\omega^2-\omega_s^2}.\tag{1}$$

Introduce the Hermitian matrices

$$S=\sum_s\frac{2}{\omega_s}\,a_sa_s^\dagger,\qquad K=\sum_s2\omega_s\,a_sa_s^\dagger.\tag{2}$$

Then $\chi(0)=-S$. I take the high-frequency limit along the imaginary axis, $\omega=iu$. There each term of $\omega^2\chi$ is the corresponding term of $K$ times $u^2/(u^2+\omega_s^2)$, a factor that lies between 0 and 1 and tends to 1. For finite $K$, dominated convergence gives $\omega^2\chi\to K$.

## Problem 2. The sum rule

*Express $K$ through the ground-state density, and show that $K$ and $S$ are positive definite.*

**Solution.** Insert a complete set of states into $\langle0|[n_G,[H,n_{G'}^\dagger]]|0\rangle$. The result is the sum of the two Kubo numerators weighted by $\omega_s$, which is $K_{GG'}$.

The local potential and the Coulomb repulsion commute with functions of position, so the double commutator comes from the kinetic energy. For two such functions the product rule gives

$$\left[F_1,\left[-\tfrac12\nabla^2,F_2\right]\right]=\nabla F_1\cdot\nabla F_2 .$$

Put $F_1=e^{-i\mathbf k_G\cdot\mathbf r}$ and $F_2=e^{i\mathbf k_{G'}\cdot\mathbf r}$, sum over the electrons, divide by $\Omega$ and take the ground-state average:

$$K_{GG'}=(\mathbf q+\mathbf G)\cdot(\mathbf q+\mathbf G')\,\rho(\mathbf G-\mathbf G').\tag{3}$$

This is the matrix form of the $f$-sum rule, and it shows that $K$ is finite. For a probe with coefficient vector $y$ it gives

$$y^\dagger Ky=\frac1\Omega\int\rho(\mathbf r)\,|\nabla\phi|^2\,d^3r.\tag{4}$$

No $\mathbf k_G$ vanishes, so a nonzero $y$ has a nonconstant $\phi$, and the integral is positive. By (2), at least one overlap $a_s^\dagger y$ is then nonzero. Hence $y^\dagger Sy=\sum_s2|a_s^\dagger y|^2/\omega_s$ is positive too. Both matrices are positive definite and have positive definite inverses.

## Problem 3. The interpolation

*Find the matrix function whose inverse is linear in $\omega^2$ and which shares both limits of $\chi$.*

**Solution.** Write the inverse as $C_0+\omega^2C_1$. The static limit requires $C_0=\chi(0)^{-1}$, and the high-frequency limit requires $C_1=K^{-1}$. The function is therefore unique:

$$\chi^{\rm EF}(\omega)=\left[\chi(0)^{-1}+\omega^2K^{-1}\right]^{-1}=\left[\omega^2K^{-1}-S^{-1}\right]^{-1}.\tag{5}$$

This is the Engel–Farid form. At large $|\omega|$ the geometric series gives

$$\chi^{\rm EF}=\frac{K}{\omega^2}+\frac{KS^{-1}K}{\omega^4}+O(\omega^{-6}).$$

Every element of $\chi$, diagonal or not, is thus reproduced at $\omega=0$ and to order $1/\omega^2$. The coefficient of $1/\omega^4$ is fixed by $S$ and $K$, so you have no parameter left to adjust.

## Problem 4. The plasmon bands

*Locate the poles of (5), prove that they are real, and find their residues.*

**Solution.** A pole occurs where the bracket in (5) annihilates a vector $x$:

$$-\chi(0)^{-1}x=\omega^2K^{-1}x.\tag{6}$$

Let $K^{1/2}$ be the positive definite square root of $K$, and substitute $x=K^{1/2}\xi$. The equation becomes

$$M\xi=\omega^2\xi,\qquad M=K^{1/2}S^{-1}K^{1/2}.$$

The matrix $M$ is Hermitian and positive definite. Its eigenvalues $\omega_m^2$ are therefore real and positive, and its eigenvectors $\xi_m$ can be chosen orthonormal. The vectors $x_m=K^{1/2}\xi_m$ then obey $x_m^\dagger K^{-1}x_{m'}=\delta_{mm'}$. Since (5) equals $K^{1/2}(\omega^2-M)^{-1}K^{1/2}$, the spectral theorem gives

$$\chi^{\rm EF}(\omega)=\sum_m\frac{x_mx_m^\dagger}{\omega^2-\omega_m^2}.\tag{7}$$

As $\mathbf q$ moves through the zone, the positive roots $\omega_m(\mathbf q)$ trace out the plasmon bands, one for each plane wave retained. Formula (7) is rational in $\omega$, so its analytic continuation is a substitution: put $\omega=iu$ for the imaginary axis and $\omega+i0$ for the retarded response. Its two limits give

$$\sum_mx_mx_m^\dagger=K,\qquad\sum_m\frac{x_mx_m^\dagger}{\omega_m^2}=S.\tag{8}$$

## Problem 5. What the bands say about your spectra

*Express $\omega_m$ through moments of a loss spectrum, and find the share of each band in a plane-wave probe.*

**Solution.** For $\omega>0$ I define the loss spectrum of the probe $y$ by

$$P_y(\omega)=-\frac1\pi\,{\rm Im}\left[y^\dagger\chi(\omega+i0)\,y\right]=\sum_s|a_s^\dagger y|^2\,\delta(\omega-\omega_s),$$

where the second form follows from (1). By (2), the ratio of its first and inverse-first moments is

$$\bar\omega_y^2=\frac{\int_0^\infty\omega P_y\,d\omega}{\int_0^\infty\omega^{-1}P_y\,d\omega}=\frac{y^\dagger Ky}{y^\dagger Sy}.\tag{9}$$

Choose the probe $y_m=K^{-1}x_m$. Equation (6) turns into $Ky_m=\omega_m^2Sy_m$, so $\bar\omega_y=\omega_m$. Each band frequency is thus a mean over the full spectrum of one particular probe. If that spectrum is a single line, $\omega_m$ is its position; if it is broad, (9) holds all the same.

Now take a single plane wave $\mathbf k_G$ as the probe. Formula (7) assigns it lines of strength $|x_{mG}|^2/2\omega_m$, so band $m$ carries the share $w_m=|x_{mG}|^2/K_{GG}$ of the first moment. The diagonal elements of (8) give

$$\sum_mw_m=1,\qquad\sum_m\frac{w_m}{\omega_m^2}=\frac{S_{GG}}{K_{GG}}.\tag{10}$$

## Problem 6. The random-phase approximation

*Carry the construction over to the random-phase approximation (RPA), and solve it for the uniform gas.*

**Solution.** The RPA is defined by $\chi^{-1}=\chi_0^{-1}-v$, with $v_{GG'}=4\pi\delta_{GG'}/k_G^2$. Here $\chi_0$ belongs to independent electrons in a local periodic potential, with a nondegenerate ground state of density $\rho$. The arguments of Problems 1 and 2 hold without the repulsion, so they apply to $\chi_0$.

Collect the vectors $\sqrt{2\omega_s}\,a_s$ of the independent electrons as the columns of a matrix $A$, and their excitation energies in a diagonal matrix $E$. Then $\chi_0=A(\omega^2-E^2)^{-1}A^\dagger$, and the Woodbury identity gives

$$\chi=A\left(\omega^2-E^2-A^\dagger vA\right)^{-1}A^\dagger .$$

The matrix $E^2+A^\dagger vA$ is positive definite. Diagonalising it by a unitary transformation restores the form (1) and leaves $K=AA^\dagger$ unchanged, so Problems 3 to 5 hold in the RPA. With $S_0=-\chi_0(0)$, equation (6) becomes

$$KBx=\omega^2x,\qquad B=S^{-1}=v+S_0^{-1}.\tag{11}$$

From here on I take the box large and replace sums over states by integrals. In a uniform gas of density $\rho_0=k_F^3/3\pi^2$ all these matrices are diagonal. Let $\varepsilon_{\mathbf p}=p^2/2$, let $f(\varepsilon)$ be the Fermi step, and let $D_k=k(p_z+k/2)$ be the energy change when an electron gains the momentum $k$ along $z$. The diagonal element of $S_0$, with both spins counted, is the static Lindhard function

$$L(k)=4\,{\rm P}\!\int\frac{d^3p}{(2\pi)^3}\frac{f(\varepsilon_{\mathbf p})}{D_k}=\frac{k_F}{\pi^2}\left[\frac12+\frac{1-\eta^2}{4\eta}\ln\left|\frac{1+\eta}{1-\eta}\right|\right].\tag{12}$$

Here P denotes the principal value and $\eta=k/2k_F$; the function is even in $k$. With $K=\rho_0k^2$, equation (11) gives the uniform-gas band

$$\omega_{\rm u}^2(k)=\omega_p^2+\frac{\rho_0k^2}{L(k)},\qquad\omega_p^2=4\pi\rho_0.\tag{13}$$

It starts at the plasma frequency $\omega_p$ as $k\to0$. Folded into the zone, it gives branches $\omega_{\rm u}(|\mathbf q+\mathbf G|)$, which cross where two wave vectors have equal length.

## Problem 7. Two plane waves in a weak lattice

*Let a shortest reciprocal lattice vector, of length $g$, point along $z$, and let the independent electrons move in the total potential $V(e^{igz}+e^{-igz})$. Take $\mathbf q$ along $z$ with $0<q\le g/2$, and keep the two plane waves $k_1=q$ and $k_2=q-g$. Find $K$ and $S_0$ to first order in $V$.*

**Solution.** A shift by half a period reverses $V$ but leaves the chemical potential and the diagonal elements of both matrices unchanged. These quantities therefore have no first-order term. Linear response gives the density $\rho_0+2\rho_g\cos gz$ with $\rho_g=-L(g)V$. Using (3), we have

$$K=\begin{pmatrix}\rho_0k_1^2&\rho_gk_1k_2\\\rho_gk_1k_2&\rho_0k_2^2\end{pmatrix},\qquad S_0=\begin{pmatrix}L(k_1)&\sigma\\\sigma&L(k_2)\end{pmatrix}.\tag{14}$$

The element $-\sigma$ is the density at $k_1$ produced by a unit potential at $k_2$ together with one scattering by the lattice. To find it, expand the one-particle density matrix, which is $f$ of the one-particle Hamiltonian, to second order in the potentials. Treat $f$ as a smooth step and sharpen it at the end. Each path through three plane waves contributes its two matrix elements times the divided difference

$$f[\varepsilon,\varepsilon',\varepsilon'']=\frac{f(\varepsilon)}{(\varepsilon-\varepsilon')(\varepsilon-\varepsilon'')}+\text{cyclic permutations}.$$

The electron can gain $k_2$ first and $g$ second, or the reverse. The substitution $\mathbf p\to-\mathbf p-\mathbf k_1$ maps one path onto the other, so they contribute equally:

$$\sigma=-2\,JV,\qquad J=2\int\frac{d^3p}{(2\pi)^3}\,f[\varepsilon_{\mathbf p},\varepsilon_{\mathbf p+\mathbf k_2},\varepsilon_{\mathbf p+\mathbf k_1}].$$

Shift the momentum in each of the three terms so that $f$ has the argument $\varepsilon_{\mathbf p}$:

$$J=2\,{\rm P}\!\int\frac{d^3p}{(2\pi)^3}f(\varepsilon_{\mathbf p})\left[\frac1{D_{k_1}D_{k_2}}+\frac1{D_gD_{-k_2}}+\frac1{D_{-g}D_{-k_1}}\right].$$

Each product has two distinct simple poles and splits into partial fractions,

$$\frac1{D_kD_{k'}}=\frac{2}{kk'(k-k')}\left(\frac{k'}{D_{k'}}-\frac{k}{D_k}\right).$$

By (12), such a product contributes $[k'L(k')-kL(k)]/[kk'(k-k')]$ to $J$. Adding the three contributions, with $k_1-k_2=g$, gives

$$\sigma=-4\,\frac{gL(g)-k_1L(k_1)+k_2L(k_2)}{g\,k_1k_2}\,V.\tag{15}$$

For wave numbers small compared with $k_F$, insert $L\simeq(k_F/\pi^2)(1-k^2/12k_F^2)$ to get $\sigma\to-V/\pi^2k_F$. This equals the change in the density of states $k_F/\pi^2$ when the Fermi energy is lowered by $V$. The matrices (14), with (15), define my two-plane-wave model.

## Problem 8. The gap at the zone boundary

*Solve the model at $q=g/2$, and then for general $q$.*

**Solution.** At the boundary $k_1=-k_2=q$. The off-diagonal element of $K$ is $-q^2\rho_g$, the matrix $v$ is $4\pi/q^2$ times the unit matrix, and (15) reduces to

$$\sigma=-\frac{4}{q^2}\left[L(q)-L(g)\right]V.$$

All matrices in (11) now have the eigenvectors $(1,\pm1)$, which are the standing waves $\cos qz$ (upper sign) and $\sin qz$ (lower sign). Multiplying their eigenvalues gives

$$\omega_\pm^2=(\rho_0\mp\rho_g)\left[4\pi+\frac{q^2}{L(q)\pm\sigma}\right].\tag{16}$$

You can read the first factor from (4). The probe $\cos qz$ has its gradient midway between the planes $\cos gz=1$, and the average of $2\sin^2qz$ times the density is $\rho_0-\rho_g$.

To first order in $V$, equation (16) becomes $\omega_\pm^2=\omega_{\rm u}^2\mp\Delta$, with $\omega_{\rm u}$ taken at $q=g/2$ and

$$\Delta=\omega_{\rm u}^2\,\frac{\rho_g}{\rho_0}+\frac{\rho_0q^2\sigma}{L(q)^2},\qquad\omega_--\omega_+=\frac{\Delta}{\omega_{\rm u}}.\tag{17}$$

The first term of $\Delta$ comes from the sum-rule matrix and the second from the static response. Both are linear in $V$, so both belong to the leading-order gap. Reversing the sign of $V$ exchanges the two frequencies.

The normalised vectors are $x_\pm=q\sqrt{(\rho_0\mp\rho_g)/2}\,(1,\pm1)$. A single plane wave therefore divides its first moment into the shares

$$w_\pm=\frac12\left(1\mp\frac{\rho_g}{\rho_0}\right).\tag{18}$$

For general $q$, let $T$ be the trace of $KB$. The characteristic equation of (11) gives the lower and upper bands, and (10) gives the share of the lower one in the probe $k_1$:

$$\omega_{\rm lo,hi}^2=\frac T2\mp\sqrt{\frac{T^2}4-\det(KB)},\qquad w_{\rm lo}=\frac{(B^{-1})_{11}/K_{11}-\omega_{\rm hi}^{-2}}{\omega_{\rm lo}^{-2}-\omega_{\rm hi}^{-2}}.\tag{19}$$

## Problem 9. A model wiring metal

*Take a face-centred cubic metal with an assumed cube edge $d$ of 0.4 nm, an assumed valence $Z$ of 3 electrons per atom, and an assumed Fourier coefficient $V$ of −0.3 eV. Find its plasmon bands near the zone boundary along a body diagonal of the cube, and the quantities you would compare with them.*

**Solution.** The numbers that follow rest on these assumed parameters and belong to the model. The density $\rho_0=4Z/d^3$ is 1.87 × 10²³ cm⁻³, so $k_F$ is 17.7 nm⁻¹ and $\omega_p$ is 16.08 eV. The shortest reciprocal lattice vector lies along this diagonal and has the length $g=2\pi\sqrt3/d$. This puts the boundary $q=g/2$ at 13.6 nm⁻¹.

In units of $k_F/\pi^2$, formula (12) gives 0.949 for $L(q)$ and 0.771 for $L(g)$. By (13), the two uniform-gas branches cross at 19.41 eV. The lattice makes $\rho_g/\rho_0$ equal to 0.0290 and $\sigma/L(q)$ equal to 0.0160. Both are positive, so the cosine wave has the lower frequency.

Equation (16) puts $\omega_+$ at 19.08 eV and $\omega_-$ at 19.74 eV, a gap of 0.66 eV. The first-order formula (17) gives 0.66 eV, of which the term in $\sigma$ supplies 15 percent. Equations (13) and (19) give the approach to the boundary, with all frequencies in eV:

| $2q/g$ | $\omega_{\rm u}(k_1)$ | $\omega_{\rm u}(k_2)$ | $\omega_{\rm lo}$ | $\omega_{\rm hi}$ | $w_{\rm lo}$ |
|---|---|---|---|---|---|
| 0.8 | 18.24 | 20.81 | 18.20 | 20.85 | 0.980 |
| 0.95 | 19.10 | 19.74 | 18.96 | 19.88 | 0.838 |
| 1 | 19.41 | 19.41 | 19.08 | 19.74 | 0.485 |

In the first row the lower band carries more than nine tenths of the first moment of your plane-wave probe. At the boundary its share has fallen below one half, as (18) requires for $\rho_g>0$.

For $q<2k_F$, the electron–hole energies $D_q$ of the uniform gas fill the interval from 0 to $qk_F+q^2/2$, whose upper end is 25.4 eV at the boundary. Throughout this interval the RPA gives ${\rm Im}\,\chi={\rm Im}\,\chi_0/|1-v\chi_0|^2\ne0$. Both $\omega_+$ and $\omega_-$ lie inside it, so you should read them as the means of Problem 5, taken over continuous spectra.

The probes that belong to them, $y_\pm=K^{-1}x_\pm$, are the two standing waves. For the mean frequency (9) at the zone boundary, the model therefore gives you 19.08 eV with the probe $\cos qz$, whose antinodes lie on the planes of highest density, and 19.74 eV with the probe $\sin qz$, whose nodes lie on them.